**Electronic magnetic moment of a vibrational transition, with and without the Born-Oppenheimer approximation**

The program treats one electron in a harmonic trap that turns through a nuclear angle θ and shifts by aθ along the axis. The electronic magnetic moment is −(e/2)G times the angular velocity, with G = ħ(ωy−ωx)²/[2mₑωxωy(ωx+ωy)], where ωx and ωy are the trap frequencies, e is the elementary charge and mₑ is the electron mass. It asserts that a sum over states and a phase-invariant loop of ground-state overlaps in angle and magnetic field both reproduce G within stated tolerances. It also diagonalizes the full electron-nuclear Hamiltonian in a space-fixed basis and asserts agreement with the formulas for angular momentum, linear momentum, position and rotational strength. Explicit Born-Oppenheimer products are asserted to have negligible electronic angular and linear momentum elements but a good position element. In the printed example these products miss a weight of about 4.3 × 10⁻⁸ of the ground state, yet overestimate the rotational strength by a factor of 2.84. The error of the velocity formula for angular momentum is 0.023 % and is asserted to grow as the nuclei are made lighter.

## Numerical verification

```python
"""
Result under test: Born-Oppenheimer (BO) products of a real, non-degenerate
electronic state have no electronic magnetic transition moment. The first
correction in nuclear velocity gives <L> = m_e*G*(angular velocity), where
  G = hbar*(wy-wx)^2 / (2*m_e*wx*wy*(wx+wy))
for an electron in a harmonic trap turned by a nuclear angle theta.
The trap centre also moves by a*theta along z. Two nuclear charges +e/2 at
distance d from the axis move with theta (inertia J). Rotational strength:
  R = Im(mu_01*m_10) = -(e^2*a/2)*(d^2-G)*hbar/(2*J).
Internal units: eV, angstrom, hbar = 1. KE = hbar^2/m_e, KJ = hbar^2/J.
Momenta and L are i times real antisymmetric matrices; the real matrix is stored.
"""
import numpy as np
from scipy.linalg import eigh
from scipy import constants as sc

E_CH, HBAR, ME, ANG = sc.e, sc.hbar, sc.m_e, 1e-10
KE = HBAR**2 / ME / E_CH / ANG**2
EX, EY, EZ = 4.0, 12.0, 8.0          # trap quanta, eV
SHIFT = 0.2                          # a, angstrom per radian
ARM = 0.7                            # d, angstrom
MASS_U = 10.0                        # mass of each of the two nuclei, u
WAVENUMBER = 1000.0                  # libration, cm^-1
J_SI = 2 * MASS_U * sc.atomic_mass * (ARM * ANG)**2
KJ = HBAR**2 / J_SI / E_CH
EVIB = sc.h * sc.c * WAVENUMBER * 100 / E_CH
NV, NZ, NMAX, NGRID = 14, 4, 8, 40


def ladder(n):
    return np.diag(np.sqrt(np.arange(1.0, n)), 1)


def oscillator(n, quantum):
    """Position, its square, and real part of momentum/(i*hbar)."""
    low = ladder(n + 2)
    x = np.sqrt(KE / (2 * quantum)) * (low + low.T)
    q = np.sqrt(quantum / (2 * KE)) * (low.T - low)
    return x[:n, :n], (x @ x)[:n, :n], q[:n, :n]


class Plane:
    """Electron in the xy plane, basis fixed in space, one parity block."""
    def __init__(self, ex, ey, parity):
        n = NMAX + 1
        x, xx, qx = oscillator(n, ex)
        y, yy, qy = oscillator(n, ey)
        nx, ny = [g.ravel() for g in np.meshgrid(range(n), range(n),
                                                 indexing="ij")]
        keep = np.where((nx + ny <= NMAX) & ((nx + ny) % 2 == parity))[0]
        block = np.ix_(keep, keep)
        one = np.eye(n)
        self.h0 = np.diag(ex * (nx[keep] + 0.5) + ey * (ny[keep] + 0.5))
        self.xx = np.kron(xx, one)[block]
        self.yy = np.kron(one, yy)[block]
        self.xy = np.kron(x, y)[block]
        self.ang = (np.kron(x, qy) - np.kron(qx, y))[block]
        self.aniso = 0.5 * (ey**2 - ex**2) / KE

    def h(self, theta):
        return self.h0 + self.aniso * (
            np.sin(theta)**2 * (self.xx - self.yy)
            - np.sin(2 * theta) * self.xy)


plane = Plane(EX, EY, 0)
Z, ZZ, QZ = oscillator(NZ, EZ)
H0Z = np.diag(EZ * (np.arange(NZ) + 0.5))
STIFF_Z = EZ**2 / KE


def h_z(theta):
    return H0Z + STIFF_Z * (-SHIFT * theta * Z
                            + 0.5 * (SHIFT * theta)**2 * np.eye(NZ))


def nuclear_grid(theta01):
    low = ladder(NGRID)
    return np.linalg.eigh(theta01 * (low + low.T))


def vibronic(scale):
    """Two lowest full states; nuclear inertia J/scale, same force constant."""
    evib, kj = EVIB * np.sqrt(scale), KJ * scale
    theta01 = np.sqrt(kj / (2 * evib))
    pts, vec = nuclear_grid(theta01)

    def of_theta(values):
        return ((vec * values) @ vec.T)[:NV, :NV]
    npl = len(plane.h0)
    i_n, i_p, i_z = np.eye(NV), np.eye(npl), np.eye(NZ)
    ham = np.kron(np.diag(evib * (np.arange(NV) + 0.5)), np.eye(npl * NZ))
    ham += np.kron(i_n, np.kron(plane.h0, i_z) + np.kron(i_p, H0Z))
    ham += plane.aniso * np.kron(of_theta(np.sin(pts)**2),
                                 np.kron(plane.xx - plane.yy, i_z))
    ham -= plane.aniso * np.kron(of_theta(np.sin(2 * pts)),
                                 np.kron(plane.xy, i_z))
    ham -= STIFF_Z * SHIFT * np.kron(of_theta(pts), np.kron(i_p, Z))
    ham += 0.5 * STIFF_Z * SHIFT**2 * np.kron(of_theta(pts**2),
                                              np.eye(npl * NZ))
    energy, states = eigh(ham, subset_by_index=[0, 1])
    s0 = states[:, 0].reshape(NV, npl, NZ)
    s1 = states[:, 1].reshape(NV, npl, NZ)
    s0 = s0 * np.sign(s0[0, 0, 0])
    s1 = s1 * np.sign(s1[1, 0, 0])
    return evib, theta01, energy, s0, s1


def element(bra, op, ket, axis):
    moved = np.moveaxis(np.tensordot(op, ket, axes=(1, axis)), 0, axis)
    return float(np.sum(bra * moved))


# Closed form, sum over states, and magnetic-field overlap
G = KE * (EY - EX)**2 / (2 * EX * EY * (EX + EY))
theta_ref, step = 0.1, 1e-4
en, st = np.linalg.eigh(plane.h(theta_ref))
dh = (plane.h(theta_ref + step) - plane.h(theta_ref - step)) / (2 * step)
ground = st[:, 0]
gaps = en[1:] - en[0]
deriv = -(st[:, 1:].T @ dh @ ground) / gaps
G_sum = KE * (-2) * np.sum((ground @ plane.ang @ st[:, 1:]) * deriv / gaps)
assert abs(G_sum / G - 1) < 1e-5

FIELD = 10.0
larmor = HBAR * E_CH * FIELD / (2 * ME) / E_CH


def ground_in_field(theta, w):
    ham = (plane.h(theta) + 1j * w * plane.ang
           + w**2 / (2 * KE) * (plane.xx + plane.yy))
    return np.linalg.eigh(ham)[1][:, 0]


half = 0.01
corners = [(-1, -1), (1, -1), (1, 1), (-1, 1)]
loop = [ground_in_field(theta_ref + i * half, j * larmor) for i, j in corners]
product = 1.0 + 0j
for k in range(4):
    product *= np.vdot(loop[k], loop[(k + 1) % 4])
G_field = -KE * np.angle(product) / (2 * half * 2 * larmor)
assert abs(G_field / G - 1) < 1e-3

# Principal second moments from the turned ground state
mxx, myy, mxy = [ground @ op @ ground for op in (plane.xx, plane.yy, plane.xy)]
small, large = np.linalg.eigvalsh([[mxx, mxy], [mxy, myy]])
assert abs((large - small)**2 / (large + small) / G - 1) < 1e-4

# A degenerate level can carry angular momentum
iso = Plane(EZ, EZ, 1)
pair = np.linalg.eigh(iso.h(0.0))[1][:, :2]
L_pair = np.linalg.eigvalsh(1j * pair.T @ iso.ang @ pair)
assert np.allclose(L_pair, [-1, 1], atol=1e-8)

# Full vibronic states against the velocity-corrected formulas
errors = {}
for scale in (100, 10, 1):
    evib, theta01, energy, s0, s1 = vibronic(scale)
    L_exact = element(s1, plane.ang, s0, 1)
    L_formula = G / KE * evib * theta01
    errors[scale] = abs(L_exact / L_formula - 1)
assert errors[1] < 1e-3
assert errors[100] > 3 * errors[10] > 9 * errors[1]

z_exact = element(s1, Z, s0, 2)
p_exact = element(s1, QZ, s0, 2)
p_formula = SHIFT * EVIB * theta01 / KE
low = ladder(NV)
rate_exact = KJ * element(s1, (low.T - low) / (2 * theta01), s0, 0)
assert abs(z_exact / (SHIFT * theta01) - 1) < 2e-3
assert abs(p_exact / p_formula - 1) < 2e-3
assert abs(rate_exact / (EVIB * theta01) - 1) < 2e-3

# Explicit BO products in the same basis
pts, vec = nuclear_grid(theta01)
electronic = []
for t in pts:
    f = np.linalg.eigh(plane.h(t))[1][:, 0]
    g = np.linalg.eigh(h_z(t))[1][:, 0]
    electronic.append(np.outer(f * np.sign(f[0]), g * np.sign(g[0])))
electronic = np.array(electronic)
bo = []
for v in (0, 1):
    c = np.einsum("nk,k,kpz->npz", vec[:NV], vec[v], electronic)
    bo.append(c / np.linalg.norm(c))
L_bo = element(bo[1], plane.ang, bo[0], 1)
p_bo = element(bo[1], QZ, bo[0], 2)
z_bo = element(bo[1], Z, bo[0], 2)
assert abs(L_bo) < 1e-8 * abs(L_exact)
assert abs(p_bo) < 1e-8 * abs(p_exact)
assert abs(z_bo / z_exact - 1) < 2e-3
rest = s0 - np.sum(bo[0] * s0) * bo[0]
lost = float(np.sum(rest**2))
lost_formula = (EVIB * theta01)**2 * (
    (EY - EX)**2 / (4 * EX * EY) / (EX + EY)**2
    + SHIFT**2 * EZ / (2 * KE) / EZ**2)
# Vibrational quanta are neglected beside electronic gaps: a few per cent
assert abs(lost / lost_formula - 1) < 0.05

# Moments and rotational strength in SI
mu = -E_CH * z_exact * ANG
m_nuc = 0.5 * E_CH * (ARM * ANG)**2 * rate_exact * E_CH / HBAR
m_el = -E_CH / (2 * ME) * HBAR * L_exact
R_exact = mu * (m_nuc + m_el)
R_formula = (-0.5 * E_CH**2 * SHIFT * ANG * (ARM**2 - G) * ANG**2
             * HBAR / (2 * J_SI))
R_bo = -E_CH * z_bo * ANG * 0.5 * E_CH * (ARM * ANG)**2 * (
    KJ * element(bo[1], (low.T - low) / (2 * theta01), bo[0], 0)
    * E_CH / HBAR)
assert abs(R_exact / R_formula - 1) < 5e-3
assert abs(R_bo / R_formula / (ARM**2 / (ARM**2 - G)) - 1) < 5e-3
to_cgs = 1e6 * sc.c
mu_b = sc.physical_constants["Bohr magneton"][0]

print(f"Trap quanta x, y, z: {EX:.1f}, {EY:.1f}, {EZ:.1f} eV")
print(f"Shift a: {SHIFT:.2f} angstrom/rad; arm d: {ARM:.2f} angstrom")
print(f"Mass of each nucleus: {MASS_U:.1f} u; inertia J: {J_SI:.4e} kg m^2")
print(f"Libration: {WAVENUMBER:.0f} cm^-1 = {EVIB:.5f} eV")
print(f"theta_01: {theta01:.5f} rad")
print(f"Angular velocity element, size: {EVIB*theta01*E_CH/HBAR:.4e} rad/s")
print(f"Principal <x^2>, <y^2>: {large:.5f}, {small:.5f} angstrom^2")
print(f"G closed form:       {G:.6f} angstrom^2")
print(f"G sum over states:   {G_sum:.6f} angstrom^2")
print(f"G field overlap:     {G_field:.6f} angstrom^2")
print(f"Field used in loop: +/-{FIELD:.0f} T")
print(f"d^2: {ARM**2:.4f} angstrom^2; G/d^2: {G/ARM**2:.4f}")
print(f"Degenerate pair, L: {L_pair[0]:.4f}, {L_pair[1]:.4f} hbar")
print(f"L_10/i full vibronic: {L_exact:.6e} hbar")
print(f"L_10/i formula:       {G/KE*EVIB*theta01:.6e} hbar")
print(f"|L_10| BO products below 1e-8 of full value: {abs(L_bo) < 1e-8*L_exact}")
for scale in (1, 10, 100):
    print(f"Relative error of L formula, J/{scale}: {errors[scale]:.2e}")
print(f"z_10 full, BO: {z_exact:.6e}, {z_bo:.6e} angstrom")
print(f"p_z,10/(i hbar) full, formula: {p_exact:.5e}, {p_formula:.5e} 1/angstrom")
print(f"Weight missed by BO ground state: {lost:.3e}")
print(f"Same weight, first-order theory:  {lost_formula:.3e}")
print(f"Electric moment mu_01: {mu:.4e} C m")
print(f"Nuclear m_10/i:    {m_nuc:.4e} J/T = {m_nuc/mu_b:.4e} Bohr magneton")
print(f"Electronic m_10/i: {m_el:.4e} J/T = {m_el/mu_b:.4e} Bohr magneton")
print(f"Total m_10/i:      {m_nuc+m_el:.4e} J/T")
print(f"R full vibronic: {R_exact:.4e} C m J/T = {R_exact*to_cgs:.4e} esu^2 cm^2")
print(f"R formula:       {R_formula:.4e} C m J/T")
print(f"R BO (nuclear m only): {R_bo:.4e} C m J/T = {R_bo*to_cgs:.4e} esu^2 cm^2")
print(f"Ratio R_BO/R_full: {R_bo/R_exact:.4f}")
print(f"Dissymmetry 4R/(c mu^2), full: {4*R_exact/(sc.c*mu**2):.4e}")
print(f"Dissymmetry 4R/(c mu^2), BO:   {4*R_bo/(sc.c*(E_CH*z_bo*ANG)**2):.4e}")
print("verified")
```

Running it gives:

```
Trap quanta x, y, z: 4.0, 12.0, 8.0 eV
Shift a: 0.20 angstrom/rad; arm d: 0.70 angstrom
Mass of each nucleus: 10.0 u; inertia J: 1.6273e-46 kg m^2
Libration: 1000 cm^-1 = 0.12398 eV
theta_01: 0.04147 rad
Angular velocity element, size: 7.8124e+12 rad/s
Principal <x^2>, <y^2>: 0.95250, 0.31750 angstrom^2
G closed form:       0.317499 angstrom^2
G sum over states:   0.317498 angstrom^2
G field overlap:     0.317372 angstrom^2
Field used in loop: +/-10 T
d^2: 0.4900 angstrom^2; G/d^2: 0.6480
Degenerate pair, L: -1.0000, 1.0000 hbar
L_10/i full vibronic: 2.142106e-04 hbar
L_10/i formula:       2.142596e-04 hbar
|L_10| BO products below 1e-8 of full value: True
Relative error of L formula, J/1: 2.29e-04
Relative error of L formula, J/10: 2.19e-03
Relative error of L formula, J/100: 1.90e-02
z_10 full, BO: 8.296929e-03, 8.294977e-03 angstrom
p_z,10/(i hbar) full, formula: 1.34998e-04, 1.34967e-04 1/angstrom
Weight missed by BO ground state: 4.303e-08
Same weight, first-order theory:  4.311e-08
Electric moment mu_01: -1.3293e-31 C m
Nuclear m_10/i:    3.0666e-27 J/T = 3.3066e-04 Bohr magneton
Electronic m_10/i: -1.9866e-27 J/T = -2.1421e-04 Bohr magneton
Total m_10/i:      1.0800e-27 J/T
R full vibronic: -1.4357e-58 C m J/T = -4.3040e-44 esu^2 cm^2
R formula:       -1.4348e-58 C m J/T
R BO (nuclear m only): -4.0756e-58 C m J/T = -1.2218e-43 esu^2 cm^2
Ratio R_BO/R_full: 2.8388
Dissymmetry 4R/(c mu^2), full: -1.0840e-04
Dissymmetry 4R/(c mu^2), BO:   -3.0788e-04
verified
```
